# Preisach reconstruction from thermal reversal curves, with tests of the model: a program that tests the result

```python
"""Preisach reconstruction from first-order reversal curves (FORCs), thermal hysteresis.

Result under test: for relays that turn metallic at a (heating) and insulating
at b (cooling), the metallic fraction m(R,T) after hot start, cooling to R and
heating to T obeys P(a=T, b=R) = -d2m/dR dT, and the Everett function
E(T,R) = m(R,T) - m(R,R) predicts every quasi-static history.
Return-point memory and congruent minor loops test the model.
Symbols: centre c=(a+b)/2, width w=a-b, grid step h; temperatures in K.
"""
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ndtr, ndtri, betaincinv

rng = np.random.default_rng(7)
kB_eV = k_B / q_e

# ---------- model film: Gaussian centres, bounded smooth widths ----------
c0, sig_c, w_max = 340.0, 2.0, 16.0
h = 0.5
grid = 322.0 + h * np.arange(73)
top = grid[-1]


def width_density(w):
    x = np.clip(w / w_max, 0.0, 1.0)
    return 30 * x**2 * (1 - x)**2 / w_max


def density(a, b):
    c = (a + b) / 2
    gauss = np.exp(-0.5 * ((c - c0) / sig_c)**2) / (sig_c * np.sqrt(2 * np.pi))
    return gauss * width_density(a - b)


# evenly spread (quasi-random) sample of relays
n_dom = 200000
roots = np.roots([1, 0, -1, -1])
plastic = roots[np.argmin(abs(roots.imag))].real
k = np.arange(1, n_dom + 1)
centre = c0 + sig_c * ndtri((0.5 + k / plastic) % 1.0)
width = w_max * betaincinv(3, 3, (0.5 + k / plastic**2) % 1.0)
a_all, b_all = centre + width / 2, centre - width / 2
assert a_all.max() < top and b_all.min() > grid[0]


def run(path, a, b, coupling=0.0):
    """Relay simulation from the hot metallic state; effective T = T + coupling*m."""
    state = np.ones(a.size, dtype=bool)
    count, previous, out = a.size, top, []
    for T in path:
        heating = T >= previous
        while True:
            T_eff = T + coupling * count / a.size
            state = state | (a <= T_eff) if heating else state & (b < T_eff)
            new_count = np.count_nonzero(state)
            settled = coupling == 0.0 or new_count == count
            count = new_count
            if settled:
                break
        previous = T
        out.append(count / a.size)
    return np.array(out), state


def measure_forcs(a, b, coupling=0.0):
    """Row: reversal temperature; column: temperature. Left of diagonal: m(R,R)."""
    m = np.empty((grid.size, grid.size))
    for i in range(grid.size):
        curve, _ = run(grid[i:], a, b, coupling)
        m[i, i:] = curve
        m[i, :i] = curve[0]
    return m


def cell_weights(m):
    return -np.diff(np.diff(m, axis=0), axis=1)


def predict(path_idx, m):
    """Everett prediction with wiping-out; path given as grid indices."""
    ext, out = [grid.size - 1], []
    for j in path_idx:
        if j != ext[-1]:
            last_is_max = len(ext) % 2 == 1
            if last_is_max == (j > ext[-1]):
                ext[-1] = j
            else:
                ext.append(j)
            while len(ext) >= 3 and (ext[-1] >= ext[-3] if len(ext) % 2
                                     else ext[-1] <= ext[-3]):
                del ext[-3:-1]
        value = 1.0
        for p in range(1, len(ext)):
            low, high = min(ext[p - 1], ext[p]), max(ext[p - 1], ext[p])
            step = m[low, high] - m[low, low]
            value += -step if p % 2 else step
        out.append(value)
    return np.array(out)


# ---------- reconstruction against a census and the input density ----------
forc = measure_forcs(a_all, b_all)
weights = cell_weights(forc)
census = np.histogram2d(b_all, a_all, bins=[grid, grid])[0] / n_dom
census_error = abs(weights - census).max()
assert census_error < 1e-12 and abs(weights.sum() - 1) < 1e-12
mid = grid[:-1] + h / 2
B, A = np.meshgrid(mid, mid, indexing="ij")
P_true = density(A, B)
peak = density(c0 + w_max / 4, c0 - w_max / 4)
dev = (weights / h**2 - P_true) / peak
assert abs(dev).max() < 0.04 and np.sqrt(np.mean(dev**2)) < 0.015
C, W = (A + B) / 2, A - B
mean_c, mean_w = (weights * C).sum(), (weights * W).sum()
sd_c = np.sqrt((weights * (C - mean_c)**2).sum())
sd_w = np.sqrt((weights * (W - mean_w)**2).sum())
sd_w_true = np.sqrt(quad(lambda w: (w - w_max / 2)**2 * width_density(w), 0, w_max)[0])
assert abs(mean_c - c0) < 0.05 and abs(mean_w - w_max / 2) < 0.05
assert abs(sd_c - sig_c) < 0.05 and abs(sd_w - sd_w_true) < 0.05

# a reversible part of m must show up in the diagonal cells only
rev = 0.05
mixed = (1 - rev) * forc
smooth = ((grid - grid[0]) / (top - grid[0]))**2
for i in range(grid.size):
    mixed[i, i:] += rev * smooth[i:]
    mixed[i, :i] += rev * smooth[i]
w_mixed = cell_weights(mixed)
off_diag = ~np.eye(mid.size, dtype=bool)
assert abs(w_mixed - (1 - rev) * weights)[off_diag].max() < 1e-12
diag_gain = np.trace(w_mixed) - (1 - rev) * np.trace(weights)
assert abs(diag_gain - rev) < 1e-12

# ---------- quadrature of the continuous model ----------
gl_x, gl_w = np.polynomial.legendre.leggauss(40)


def integrate(f, lo, hi):
    x = lo + (hi - lo) * (gl_x + 1) / 2
    return (hi - lo) / 2 * np.sum(gl_w * f(x))


def exact_fraction(R, T):
    def insulating(w):
        edge = np.maximum(T - w / 2, R + w / 2)
        return width_density(w) * ndtr(-(edge - c0) / sig_c)
    cut = min(T - R, w_max)
    return 1 - integrate(insulating, 0, cut) - integrate(insulating, cut, w_max)


quad_error = max(abs(exact_fraction(grid[i], grid[j]) - forc[i, j])
                 for i in range(0, 73, 6) for j in range(i, 73, 6))
assert quad_error < 1e-3

# ---------- higher-order histories ----------
histories = rng.integers(18, 56, size=(40, 10))
err_free = max(abs(predict(p, forc) - run(grid[p], a_all, b_all)[0]).max()
               for p in histories)
assert err_free < 1e-12

# ---------- return-point memory and congruency ----------
i_lo, i_hi = 30, 46
T_lo, T_hi, T_in = grid[i_lo], grid[i_hi], grid[i_lo + 2]
cycle = list(grid[i_lo + 1:i_hi + 1]) + list(grid[i_lo:i_hi][::-1])
n_up = i_hi - i_lo


def minor_loops(a, b, coupling=0.0):
    hot = run([T_lo] + cycle, a, b, coupling)[0]
    cold = run([grid[0], T_hi, T_lo] + cycle, a, b, coupling)[0][2:]
    return hot, cold


def return_test(a, b, coupling=0.0):
    levels, after = run([T_lo, T_hi, T_in, T_hi], a, b, coupling)
    _, before = run([T_lo, T_hi], a, b, coupling)
    assert levels[1] - levels[2] > 0.01      # the inner loop really switches
    return levels, np.array_equal(before, after)


rpm_levels, rpm_ok = return_test(a_all, b_all)
assert rpm_ok
hot, cold = minor_loops(a_all, b_all)
congruency_error = abs((hot - hot[0]) - (cold - cold[0])).max()
assert congruency_error < 1e-12
height, offset = hot[n_up] - hot[0], hot[0] - cold[0]
height_q = exact_fraction(T_lo, T_hi) - exact_fraction(T_lo, T_lo)
offset_q = integrate(lambda w: width_density(w) * (
    ndtr((T_lo + w / 2 - c0) / sig_c) - ndtr((T_hi - w / 2 - c0) / sig_c)),
    T_hi - T_lo, w_max)
assert abs(height - height_q) < 1e-3 and abs(offset - offset_q) < 1e-3

# ---------- noise and bias of the local quadratic fit ----------
noise_m = 0.002
Ta, Tb, d = c0 + w_max / 4, c0 - w_max / 4, 0.05
lap = (density(Ta + d, Tb) + density(Ta - d, Tb) + density(Ta, Tb + d)
       + density(Ta, Tb - d) - 4 * density(Ta, Tb)) / d**2
raw_noise = 2 * noise_m / h**2
z = noise_m * rng.standard_normal((20000, 4))
assert abs(np.std(z @ [1, -1, -1, 1]) / h**2 / raw_noise - 1) < 0.05
fit_rows = []
for s in (1, 2, 3):
    off = h * np.arange(-s, s + 1)
    X, Y = [v.ravel() for v in np.meshgrid(off, off, indexing="ij")]
    design = np.column_stack([np.ones_like(X), X, Y, X**2, Y**2, X * Y])
    row = -np.linalg.pinv(design)[5]
    noise_f = noise_m / (h**2 * s * (s + 1) * (2 * s + 1) / 3)
    bias_f = h**2 * (3 * s**2 + 3 * s - 1) / 30 * lap
    trial = noise_m * rng.standard_normal((8000, X.size)) @ row
    data = np.array([exact_fraction(Tb + x, Ta + y) for x, y in zip(X, Y)])
    assert abs(trial.std() / noise_f - 1) < 0.05
    assert abs((row @ data - peak) / bias_f - 1) < 0.08   # next order in h*s
    fit_rows.append((s, noise_f / peak, bias_f / peak, np.hypot(noise_f, bias_f) / peak))

# ---------- conductivity readout: two-dimensional Bruggeman medium ----------
s_met, s_ins = 1000.0, 1.0      # S/cm


def conductivity(m, si=s_ins):
    half = (2 * m - 1) * (s_met - si) / 2
    return half + np.sqrt(half**2 + s_met * si)


def fraction_from(s):
    return 0.5 + (s**2 - s_met * s_ins) / (2 * s * (s_met - s_ins))


for m_try in (0.2, 0.5, 0.7):
    root = brentq(lambda s: m_try * (s_met - s) / (s_met + s)
                  + (1 - m_try) * (s_ins - s) / (s_ins + s), s_ins, s_met)
    assert abs(root / conductivity(m_try) - 1) < 1e-8
    assert abs(fraction_from(root) - m_try) < 1e-8
log_hot, log_cold = np.log10(conductivity(hot)), np.log10(conductivity(cold))
swing_hot, swing_cold = log_hot[n_up] - log_hot[0], log_cold[n_up] - log_cold[0]
assert abs(log_hot[-1] - log_hot[0]) < 1e-12 and abs(swing_hot - swing_cold) > 0.05
log_forc = np.log10(conductivity(forc)) / np.log10(s_met / s_ins)
w_log = cell_weights(log_forc)
negative_log = w_log[w_log < 0].sum()
assert negative_log < -0.02 and weights.min() > -1e-12

# ---------- coupled domains ----------
J = 2.0
a_s, b_s = a_all[:20000], b_all[:20000]
_, rpm_coupled = return_test(a_s, b_s, J)
assert rpm_coupled
hot_J, cold_J = minor_loops(a_s, b_s, J)
height_hot_J, height_cold_J = hot_J[n_up] - hot_J[0], cold_J[n_up] - cold_J[0]
assert abs(height_hot_J - height_cold_J) > 0.003
forc_J = measure_forcs(a_s, b_s, J)
err_J = max(abs(predict(p, forc_J) - run(grid[p], a_s, b_s, J)[0]).max()
            for p in histories)
assert err_J > 0.003

# ---------- sizes of neglected effects ----------
ramp = 5.0 / 60                 # K/s
hours = 2 * np.sum(top - grid) / ramp / 3600
slope = np.diff(forc[0]).max() / h
tau = 1.0                       # s, thermal time constant of the film on its stage
lag = ramp * tau
sol = solve_ivp(lambda t, y: (ramp * t - y) / tau, (0, 12 * tau), [0.0],
                rtol=1e-9, atol=1e-12)
assert abs((ramp * 12 * tau - sol.y[0, -1]) / lag - 1) < 1e-3
V_read, R_met, R_th = 0.1, 1000.0, 1.0e4       # V, ohm, K/W
self_heat = V_read**2 / R_met * R_th

# activated switching, barrier = A_bar/u^2 with u the overheating
attempt, u0 = 1e12, w_max / 4
kT = kB_eV * (c0 + u0)
barrier = brentq(lambda E: E - kT * np.log(attempt * kT * u0 / (2 * E * ramp)), 0.1, 3)
barrier_slope = 2 * barrier / u0
shift = kT * np.log(10) / barrier_slope
A_bar = barrier * u0**2


def median_overheating(rate):
    def excess(u):
        hazard = quad(lambda x: attempt * np.exp(-A_bar / (x**2 * kB_eV * (c0 + x))),
                      u - 1.5, u, epsabs=0, epsrel=1e-8, limit=200)[0]
        return np.log(hazard / rate / np.log(2))
    return brentq(excess, 3.0, 5.0)


shift_num = median_overheating(10 * ramp) - median_overheating(ramp)
assert abs(shift_num / shift - 1) < 0.12      # barrier slope varies over the shift
_, low_state = run([T_lo, T_hi, T_lo], a_all, b_all)
gap = hot[n_up] - np.mean(low_state | (a_all + shift <= T_hi))
gap_f = shift * (forc[i_lo, i_hi + 1] - forc[i_lo, i_hi - 1]) / (2 * h)
assert gap > 0 and abs(gap / gap_f - 1) < 0.15

E_act = 0.2                     # eV, insulating conductivity
si_low = s_ins * np.exp(-E_act / kB_eV * (1 / T_lo - 1 / T_hi))
readout_error = fraction_from(conductivity(cold[0], si_low)) - cold[0]
n_dev = 400
picks = low_state[rng.integers(0, n_dom, size=(4000, n_dev))].mean(axis=1)
m_low = low_state.mean()
grain_noise = np.sqrt(m_low * (1 - m_low) / n_dev)
assert abs(picks.std() / grain_noise - 1) < 0.06

# ---------- report ----------
print(f"Input: centre {c0:.1f} K, centre spread {sig_c:.2f} K, largest width {w_max:.1f} K")
print(f"Grid: {grid[0]:.0f} to {top:.0f} K, step {h} K, {grid.size} curves, {n_dom} relays")
print(f"Recovered centre mean {mean_c:.3f} K, spread {sd_c:.3f} K")
print(f"Recovered width mean {mean_w:.3f} K, spread {sd_w:.3f} K (input {sd_w_true:.3f} K)")
print(f"Peak of input density: {peak:.5f} K^-2 at a={Ta:.0f} K, b={Tb:.0f} K")
print(f"Density error / peak: rms {np.sqrt(np.mean(dev**2)):.4f}, max {abs(dev).max():.4f}")
print(f"Largest cell-weight error against census: {census_error:.1e}")
print(f"Largest FORC difference, relays against quadrature: {quad_error:.1e}")
print(f"Reversible share put in {rev:.3f}, found in diagonal cells {diag_gain:.3f}")
print(f"m at FORC ({T_lo:.0f} K -> {T_hi:.0f} K): start {forc[i_lo, i_lo]:.4f}, "
      f"end {forc[i_lo, i_hi]:.4f}")
print(f"Four FORC values for cell b {Tb:.1f}-{Tb+h:.1f} K, a {Ta:.1f}-{Ta+h:.1f} K:")
ib, ia = int(round((Tb - grid[0]) / h)), int(round((Ta - grid[0]) / h))
print(f"  m(R,T)={forc[ib, ia]:.6f}, m(R,T+h)={forc[ib, ia+1]:.6f}")
print(f"  m(R+h,T)={forc[ib+1, ia]:.6f}, m(R+h,T+h)={forc[ib+1, ia+1]:.6f}")
print(f"  cell weight {weights[ib, ia]:.6f}, density {weights[ib, ia]/h**2:.5f} K^-2")
print(f"Random histories: {len(histories)} with {histories.shape[1]} targets, "
      f"largest error {err_free:.1e}")
print(f"Return point: m({T_hi:.0f} K)={rpm_levels[1]:.4f}, inner m({T_in:.0f} K)="
      f"{rpm_levels[2]:.4f}, back {rpm_levels[3]:.4f}")
print(f"Minor loop from hot side: m {hot[0]:.4f} to {hot[n_up]:.4f}")
print(f"Minor loop from cold side: m {cold[0]:.4f} to {cold[n_up]:.4f}")
print(f"Loop height {height:.4f} (quadrature {height_q:.4f})")
print(f"Loop offset {offset:.4f} (quadrature {offset_q:.4f})")
print(f"Largest congruency error: {congruency_error:.1e}")
print(f"Noise in m {noise_m}; raw density noise / peak {raw_noise/peak:.3f}")
for s, nf, bf, tot in fit_rows:
    print(f"  fit half-window s={s}: noise/peak {nf:.4f}, bias/peak {bf:.4f}, total {tot:.4f}")
print(f"Conductivity: metal {s_met:.0f} S/cm, insulator {s_ins:.0f} S/cm")
print(f"Loop swing in log10 conductivity: hot {swing_hot:.3f}, cold {swing_cold:.3f}")
print(f"Negative weight in map of log conductivity: {negative_log:.3f} (total 1)")
print(f"Coupling J={J:.1f} K: return-point memory holds: {rpm_coupled}")
print(f"Coupled loop heights: hot {height_hot_J:.4f}, cold {height_cold_J:.4f}")
print(f"Coupled film, largest prediction error in m over the random histories: {err_J:.4f}")
print(f"Ramp {ramp*60:.1f} K/min, full FORC set takes {hours:.2f} h")
print(f"Steepest grid step of major heating branch: {slope:.4f} per K")
print(f"Thermal lag (time constant {tau:.1f} s): {lag:.4f} K, in m {lag*slope:.4f}")
print(f"Read: {V_read} V, {R_met:.0f} ohm, {R_th:.0f} K/W")
print(f"Read heating, metallic: {self_heat:.3f} K, in m {self_heat*slope:.4f}")
print(f"Attempt rate {attempt:.0e} 1/s, overheating {u0:.1f} K, barrier {barrier:.3f} eV")
print(f"Barrier slope {barrier_slope:.3f} eV/K")
print(f"Shift per decade of ramp: formula {shift:.4f} K, integrated {shift_num:.4f} K")
print(f"Activated switching missed at tenfold return ramp, upper estimate in m: {gap:.4f} (from FORC slope {gap_f:.4f})")
print(f"Insulator activation {E_act} eV: conductivity ratio {T_lo:.0f}/{T_hi:.0f} K "
      f"{si_low/s_ins:.3f}")
print(f"Error in m if this is ignored (cold loop, lower end): {readout_error:.4f}")
print(f"Device of {n_dev} domains at m={m_low:.3f}: spread in m {grain_noise:.4f}")
print("success")
```

Output:

```
Input: centre 340.0 K, centre spread 2.00 K, largest width 16.0 K
Grid: 322 to 358 K, step 0.5 K, 73 curves, 200000 relays
Recovered centre mean 340.000 K, spread 2.003 K
Recovered width mean 8.000 K, spread 3.031 K (input 3.024 K)
Peak of input density: 0.02338 K^-2 at a=344 K, b=336 K
Density error / peak: rms 0.0010, max 0.0143
Largest cell-weight error against census: 1.8e-16
Largest FORC difference, relays against quadrature: 7.1e-05
Reversible share put in 0.050, found in diagonal cells 0.050
m at FORC (337 K -> 345 K): start 0.6532, end 0.8496
Four FORC values for cell b 336.0-336.5 K, a 344.0-344.5 K:
  m(R,T)=0.715875, m(R,T+h)=0.755240
  m(R+h,T)=0.755250, m(R+h,T+h)=0.788825
  cell weight 0.005790, density 0.02316 K^-2
Random histories: 40 with 10 targets, largest error 1.1e-16
Return point: m(345 K)=0.8496, inner m(338 K)=0.7344, back 0.8496
Minor loop from hot side: m 0.6532 to 0.8496
Minor loop from cold side: m 0.4567 to 0.6531
Loop height 0.1964 (quadrature 0.1965)
Loop offset 0.1965 (quadrature 0.1965)
Largest congruency error: 1.1e-16
Noise in m 0.002; raw density noise / peak 0.684
  fit half-window s=1: noise/peak 0.1711, bias/peak -0.0104, total 0.1714
  fit half-window s=2: noise/peak 0.0342, bias/peak -0.0354, total 0.0492
  fit half-window s=3: noise/peak 0.0122, bias/peak -0.0729, total 0.0739
Conductivity: metal 1000 S/cm, insulator 1 S/cm
Loop swing in log10 conductivity: hot 0.355, cold 1.476
Negative weight in map of log conductivity: -0.681 (total 1)
Coupling J=2.0 K: return-point memory holds: True
Coupled loop heights: hot 0.1118, cold 0.1275
Coupled film, largest prediction error in m over the random histories: 0.0230
Ramp 5.0 K/min, full FORC set takes 8.76 h
Steepest grid step of major heating branch: 0.1560 per K
Thermal lag (time constant 1.0 s): 0.0833 K, in m 0.0130
Read: 0.1 V, 1000 ohm, 10000 K/W
Read heating, metallic: 0.100 K, in m 0.0156
Attempt rate 1e+12 1/s, overheating 4.0 K, barrier 0.815 eV
Barrier slope 0.408 eV/K
Shift per decade of ramp: formula 0.1675 K, integrated 0.1653 K
Activated switching missed at tenfold return ramp, upper estimate in m: 0.0091 (from FORC slope 0.0091)
Insulator activation 0.2 eV: conductivity ratio 337/345 K 0.852
Error in m if this is ignored (cold loop, lower end): -0.0083
Device of 400 domains at m=0.653: spread in m 0.0238
success
```
